\textbf{Student.} Exchange needs the Coulomb potential of every product of two orbitals. How can the number of Poisson solves grow linearly with the number of electrons when the number of products grows quadratically?

\textbf{Lecturer.} By expanding all the products in one set of functions and solving for those. First the conventions. We use Hartree atomic units and a periodic cell of volume $\Omega$, sampled at the $\Gamma$ point. A function is the column vector of its values on a uniform grid of $N_g$ points $\mathbf r$, and an integral is a grid sum times $\Delta=\Omega/N_g$. There are $N_b$ orthonormal orbitals $\phi_i$, possibly complex. Each holds $2f_i$ electrons, with $0<f_i\le1$, so that $N_e=2\sum_i f_i$. With Fourier coefficients $g_{\mathbf G}=N_g^{-1}\sum_{\mathbf r}g(\mathbf r)e^{-i\mathbf G\cdot\mathbf r}$, the potential of a function and the Coulomb product of two functions are
\begin{equation}
\begin{aligned}
u[g](\mathbf r)&=\sum_{\mathbf G\ne0}\frac{4\pi}{G^2}\,g_{\mathbf G}\,e^{i\mathbf G\cdot\mathbf r},\\
(g|h)&=\Delta\sum_{\mathbf r}g^*\,u[h]=\Omega\sum_{\mathbf G\ne0}\frac{4\pi}{G^2}\,g_{\mathbf G}^*h_{\mathbf G}\equiv g^\dagger Vh .
\end{aligned}
\label{eq:coulomb}
\end{equation}
The sums run over the reciprocal lattice vectors strictly inside the Nyquist limits of the grid, and omitting $\mathbf G=0$ is part of our definition of the interaction. The matrix $V$ is Hermitian and positive semidefinite. One Poisson solve, $g\mapsto u[g]$, costs $O(N_g\log N_g)$ operations by fast Fourier transforms.

The Fock exchange operator and energy are
\begin{equation}
\hat V_x\psi=-\sum_i f_i\,\phi_i\,u[\phi_i^*\psi],\qquad
E_x=-\sum_{ij}f_if_j\,(\phi_i^*\phi_j|\phi_i^*\phi_j),
\label{eq:fock}
\end{equation}
where the two spins have cancelled the factor $1/2$ of the pair sum. The products $ij$ and $ji$ are complex conjugates, so direct evaluation of $E_x$ takes $N_b(N_b+1)/2$ solves.

\textbf{Student.} Those are all different functions. Why should a smaller set represent them?

\textbf{Lecturer.} They are vectors with $N_g$ components, so at most $N_g$ of them are independent. Our scaling premise is that the cell grows at fixed density and grid spacing, with $N_b$ and $N_g$ proportional to $N_e$. The number of products then grows as $N_e^2$, while the dimension of their span grows at most as $N_e$.

Let $\psi_j$ be a second set of $N_b$ functions, those on which the operator is to act; they may be the $\phi_j$ themselves. Interpolative separable density fitting picks $N_\mu$ grid points $\mathbf r_\mu$ and writes
\begin{equation}
\phi_i^*(\mathbf r)\psi_j(\mathbf r)\approx\sum_{\mu=1}^{N_\mu}\zeta_\mu(\mathbf r)\,\phi_i^*(\mathbf r_\mu)\psi_j(\mathbf r_\mu).
\label{eq:isdf}
\end{equation}
The functions $\zeta_\mu$ are common to all pairs, and each coefficient separates into a factor for $i$ and a factor for $j$.

\textbf{Student.} That assumes more than a small span. You also want the expansion coefficients to be point values of the product.

\textbf{Lecturer.} That follows from the equality of row rank and column rank. Choose positive weights $a_i$ and $b_j$, and define matrices with one column for each pair:
\begin{equation}
Z_{\mathbf r,ij}=\sqrt{a_ib_j}\;\phi_i^*(\mathbf r)\psi_j(\mathbf r),\qquad
C_{\mu,ij}=Z_{\mathbf r_\mu,ij}.
\label{eq:ZC}
\end{equation}
Thus $C$ consists of $N_\mu$ rows of $Z$. If $\zeta$ is the $N_g\times N_\mu$ matrix with columns $\zeta_\mu$, equation \eqref{eq:isdf} reads $Z\approx\zeta C$; the weights multiply both sides alike. A matrix has as many independent rows as its rank, and every other row is a combination of them. Hence there are $N_\mu=\operatorname{rank}Z$ points for which \eqref{eq:isdf} is an equality. With fewer points we minimise
\begin{equation}
J=\Delta\,\|Z-\zeta C\|^2,\qquad \|A\|^2=\operatorname{tr}AA^\dagger ,
\label{eq:J}
\end{equation}
which is the integrated squared error of the products, summed with weights $a_ib_j$.

\textbf{Student.} Then show me the minimum, and that it is unique.

\textbf{Lecturer.} Take the rows of $C$ to be independent; our choice of points will ensure it. Then $S=CC^\dagger$ is positive definite, and we can define
\begin{equation}
\zeta=ZC^\dagger\,(CC^\dagger)^{-1}.
\label{eq:zeta}
\end{equation}
For real functions the dagger is a transpose. The residual of this choice is
\begin{equation}
R=Z-\zeta C=Z(1-\Pi),\qquad \Pi=C^\dagger S^{-1}C,
\label{eq:R}
\end{equation}
where $\Pi=\Pi^\dagger=\Pi^2$ projects row vectors on the span of the rows of $C$. It obeys the normal equations
\begin{equation}
RC^\dagger=ZC^\dagger-\zeta S=0 .
\label{eq:normal}
\end{equation}
Any other candidate is $\zeta+D$. The cross terms $\operatorname{tr}(RC^\dagger D^\dagger)$ and its conjugate vanish by \eqref{eq:normal}, so
\begin{equation}
\|Z-(\zeta+D)C\|^2=\|R\|^2+\|DC\|^2 .
\end{equation}
Since the rows of $C$ are independent, $DC\ne0$ whenever $D\ne0$. Therefore \eqref{eq:zeta} is the unique minimiser. Its rows at the chosen points form $CC^\dagger S^{-1}=1$, that is, $\zeta_\mu(\mathbf r_\nu)=\delta_{\mu\nu}$: the fit interpolates every product at those points.

\textbf{Student.} But $ZC^\dagger$ has $N_gN_\mu$ entries, each a sum over $N_b^2$ pairs. With $N_\mu$ proportional to $N_e$ that is quartic work, more than the problem we started with.

\textbf{Lecturer.} The pair sum factorises. Define the quasi density matrices
\begin{equation}
P^\phi(\mathbf r,\mathbf r')=\sum_i a_i\,\phi_i(\mathbf r)\phi_i^*(\mathbf r'),\qquad
P^\psi(\mathbf r,\mathbf r')=\sum_j b_j\,\psi_j(\mathbf r)\psi_j^*(\mathbf r').
\end{equation}
The indices $i$ and $j$ run independently and the weight is a product, so the entries of $M=ZZ^\dagger$ are
\begin{equation}
\begin{aligned}
M(\mathbf r,\mathbf r')&=\sum_{ij}a_ib_j\,\phi_i^*(\mathbf r)\psi_j(\mathbf r)\,\phi_i(\mathbf r')\psi_j^*(\mathbf r')\\
&=P^\phi(\mathbf r,\mathbf r')^*\,P^\psi(\mathbf r,\mathbf r').
\end{aligned}
\label{eq:M}
\end{equation}
Both matrices in \eqref{eq:zeta} are submatrices of $M$:
\begin{equation}
\begin{aligned}
(ZC^\dagger)_{\mathbf r\mu}&=P^\phi(\mathbf r,\mathbf r_\mu)^*\,P^\psi(\mathbf r,\mathbf r_\mu),\\
(CC^\dagger)_{\mu\nu}&=P^\phi(\mathbf r_\mu,\mathbf r_\nu)^*\,P^\psi(\mathbf r_\mu,\mathbf r_\nu).
\end{aligned}
\label{eq:hadamard}
\end{equation}
These are elementwise products. Each entry costs two sums of length $N_b$, and neither $Z$ nor $C$ has to be formed.

\textbf{Student.} You still have to find independent rows of a matrix that you refuse to form.

\textbf{Lecturer.} We add them one at a time. Suppose $s$ points are chosen, with residual $R$, and put $M^{(s)}=RR^\dagger$, starting from $M^{(0)}=M$. The diagonal $d_s(\mathbf r)=M^{(s)}(\mathbf r,\mathbf r)$ is the squared norm of the residual row at $\mathbf r$. Choose as the next point the $\mathbf p$ where $d_s$ is largest, and call its residual row $x$. By \eqref{eq:normal}, $x$ is orthogonal to the rows already chosen, so the new row is independent of them whenever $d_s(\mathbf p)>0$. The projector gains the term $x^\dagger x/(xx^\dagger)$, and $R$ becomes $R\,[1-x^\dagger x/(xx^\dagger)]$. Because $Rx^\dagger$ is column $\mathbf p$ of $M^{(s)}$,
\begin{equation}
\begin{aligned}
M^{(s+1)}(\mathbf r,\mathbf r')&=M^{(s)}(\mathbf r,\mathbf r')-\ell_{s+1}(\mathbf r)\,\ell_{s+1}^*(\mathbf r'),\\
\ell_{s+1}(\mathbf r)&=\frac{M^{(s)}(\mathbf r,\mathbf p)}{\sqrt{d_s(\mathbf p)}} .
\end{aligned}
\label{eq:pivot}
\end{equation}
This is Cholesky factorisation of $M$ with pivoting. One step needs one column, which by repeated use of \eqref{eq:pivot} is
\begin{equation}
M^{(s)}(\mathbf r,\mathbf p)=M(\mathbf r,\mathbf p)-\sum_{t=1}^{s}\ell_t(\mathbf r)\,\ell_t^*(\mathbf p).
\end{equation}
With \eqref{eq:M} it costs $O(N_g(N_b+s))$ operations. The diagonal is updated as $d_{s+1}=d_s-|\ell_{s+1}|^2$, and $J=\Delta\sum_{\mathbf r}d_s(\mathbf r)$ is known at every step. We stop when $J$ reaches a chosen tolerance.

\textbf{Student.} And if that takes a number of points growing faster than $N_e$?

\textbf{Lecturer.} It cannot. Each step adds an independent row, so $J=0$ after $\operatorname{rank}Z$ steps. Writing
\begin{equation}
N_\mu=c\,N_e,\qquad c\le\frac{\operatorname{rank}Z}{N_e}\le\frac{N_g}{N_e},
\end{equation}
we see that $c$ is bounded independently of the size of the cell by our scaling premise. The argument uses neither an energy gap nor a decay of the density matrix, so it holds for a metal.

\textbf{Student.} So far you have fitted products. Where is the exchange operator?

\textbf{Lecturer.} The potential is linear in its source. We solve for the $N_\mu$ potentials $u[\zeta_\mu]$ and form the Hermitian matrix
\begin{equation}
K_{\mu\nu}=(\zeta_\mu|\zeta_\nu)=\Delta\sum_{\mathbf r}\zeta_\mu^*\,u[\zeta_\nu],\qquad K=\zeta^\dagger V\zeta .
\end{equation}
By \eqref{eq:fock}, the matrix element of $\hat V_x$ between $\psi_k$ and $\psi_j$ is $-\sum_if_i(\phi_i^*\psi_k|\phi_i^*\psi_j)$. Insert \eqref{eq:isdf} on both sides of the Coulomb product and choose $a_i=f_i$. The sum over $i$ then gives $P^\phi$, and the fitted matrix element is
\begin{equation}
X_{kj}=-\sum_{\mu\nu}\psi_k^*(\mathbf r_\mu)\,K_{\mu\nu}\,P^\phi(\mathbf r_\mu,\mathbf r_\nu)\,\psi_j(\mathbf r_\nu).
\label{eq:X}
\end{equation}
The elementwise product of two Hermitian matrices is Hermitian, so $X$ is too. The operation counts, up to constant factors, are these:

\begin{center}
\begin{tabular}{ll}
\hline
Step & Operations\\
\hline
Selection of the points & $N_gN_\mu(N_b+N_\mu)$\\
Quasi density matrices and products \eqref{eq:hadamard} & $N_gN_\mu N_b$\\
Factorisation of $S$ and solution for $\zeta$ & $N_\mu^3+N_gN_\mu^2$\\
Poisson solves & $N_\mu N_g\log N_g$\\
Matrix $K$ & $N_gN_\mu^2$\\
Matrix $X$ & $N_\mu^2N_b+N_\mu N_b^2$\\
\hline
\end{tabular}
\end{center}

With $N_\mu=cN_e$ the fit is $O(N_e^3)$, and so is the whole construction. The largest arrays have $N_gN_\mu$ or $N_gN_b$ entries, so the storage is $O(N_e^2)$.

\textbf{Student.} The direct route costs $O(N_e^3\log N_e)$. You have removed a logarithm.

\textbf{Lecturer.} In the total, yes. The number of Poisson solves falls from $O(N_e^2)$ to $cN_e$, so their cost falls from $O(N_e^3\log N_e)$ to $O(N_e^2\log N_e)$. The cubic work that remains is dense linear algebra.

\textbf{Student.} I also distrust the norm. You minimise a plain squared error, while the energy contains the Coulomb kernel and fractional occupations. I expect an energy error of first order in $R$.

\textbf{Lecturer.} The choice of weights removes that term. Take $\psi_j=\phi_j$ and $a_i=b_i=f_i$. Both quasi density matrices become the density matrix of one spin, which we call $P$, and $S_{\mu\nu}=|P(\mathbf r_\mu,\mathbf r_\nu)|^2$. The energy \eqref{eq:fock} is $E_x=-\operatorname{tr}Z^\dagger VZ$. Replacing $Z$ by $\zeta C$ and cycling the trace gives the fitted energy
\begin{equation}
\tilde E_x=-\operatorname{tr}KS=-\sum_{\mu\nu}K_{\mu\nu}\,|P(\mathbf r_\mu,\mathbf r_\nu)|^2 ,
\label{eq:Efit}
\end{equation}
which equals $\sum_jf_jX_{jj}$ by \eqref{eq:X}. Now put $Z=\zeta C+R$ in $E_x$. The term you expect is
\begin{equation}
\operatorname{tr}\big(C^\dagger\zeta^\dagger VR\big)=\operatorname{tr}\big(\zeta^\dagger V\,RC^\dagger\big)=0
\end{equation}
together with its conjugate. It vanishes by \eqref{eq:normal}, because $V$ acts on the grid index while the normal equations contract the pair index, with the same weights $f_if_j$ as the energy. What remains is $\tilde E_x-E_x=\operatorname{tr}R^\dagger VR$.

Let $G_{\min}$ be the length of the shortest nonzero reciprocal lattice vector. Equation \eqref{eq:coulomb} and Parseval's theorem give $0\le(g|g)\le(4\pi/G_{\min}^2)\,\Delta\sum_{\mathbf r}|g|^2$. Applying this to each column of $R$, we obtain
\begin{equation}
0\le\tilde E_x-E_x=\operatorname{tr}R^\dagger VR\le\frac{4\pi}{G_{\min}^2}\,J .
\label{eq:bound}
\end{equation}
For given orbitals and occupations, the fitted energy lies at or above $E_x$, its error is quadratic in the residual, and the bound is known before any Poisson solve.

\textbf{Student.} Give me a metal in which I can check this.

\textbf{Lecturer.} Take a free-electron model of an aluminium supercell: a cube of $2\times2\times2$ conventional fcc cells with 32 atoms. We assume a lattice constant of 4.0~\AA, 3 electrons per atom and a constant potential, so the numbers that follow belong to this model. The edge is $L=$ 8~\AA{} and $N_e=$ 96. The orbitals are
\begin{equation}
\phi_{\mathbf n}(\mathbf r)=\Omega^{-1/2}\,e^{2\pi i\,\mathbf n\cdot\mathbf r/L},
\end{equation}
with integer vectors $\mathbf n$ and energies proportional to $n^2$. We use the zero-temperature limit of the Fermi--Dirac occupations at fixed $N_e$. The 33 orbitals with $n^2\le4$ are full. The 24 degenerate orbitals with $n^2=5$ share the remaining electrons equally, each with $f=$ 0.625. Thus $N_b=$ 57.

To obtain the fit in closed form, draw the points from a uniform $m\times m\times m$ mesh with $m\ge5$, and let the grid have $2m$ points per edge. Equation \eqref{eq:bound} holds for any points with independent rows, so it holds for these.

\textbf{Student.} How do you invert $S$ by hand?

\textbf{Lecturer.} We construct $\Pi$ instead. The product $\phi_{\mathbf n}^*\phi_{\mathbf n'}$ is $\Omega^{-1}$ times the plane wave $e_{\mathbf q}(\mathbf r)=e^{2\pi i\,\mathbf q\cdot\mathbf r/L}$, with $\mathbf q=\mathbf n'-\mathbf n$. The components of $\mathbf q$ lie between $-4$ and $4$, so these waves are orthogonal on the grid and inside its Nyquist limits. Let $t_{\mathbf q}$ be the row vector with entries $\sqrt{f_{\mathbf n}f_{\mathbf n'}}$ on the pairs with difference $\mathbf q$ and zeros elsewhere. Different $t_{\mathbf q}$ share no pair, so
\begin{equation}
Z=\frac1\Omega\sum_{\mathbf q}e_{\mathbf q}t_{\mathbf q},\qquad
t_{\mathbf q}t_{\mathbf q'}^\dagger=w_{\mathbf q}\,\delta_{\mathbf q\mathbf q'},\qquad
w_{\mathbf q}=\sum_{\mathbf n}f_{\mathbf n}f_{\mathbf n+\mathbf q},
\end{equation}
with $f=0$ for empty orbitals. The rank of $Z$ is the number of vectors $\mathbf q$ with $w_{\mathbf q}>0$, here 341.

On the mesh, waves whose $\mathbf q$ agree modulo $m$ coincide. Group them into classes $\kappa$ and define
\begin{equation}
T_\kappa=\sum_{\mathbf q\in\kappa}t_{\mathbf q},\qquad
W_\kappa=T_\kappa T_\kappa^\dagger=\sum_{\mathbf q\in\kappa}w_{\mathbf q}.
\end{equation}
The mesh rows of $Z$ are the discrete Fourier transform of the $T_\kappa$. That transform is invertible, so both sets span the same space. Keep a maximal independent subset of the mesh rows; then $N_\mu$ is the number of classes with $W_\kappa>0$. The $T_\kappa$ of these classes are mutually orthogonal, whence
\begin{equation}
\Pi=\sum_\kappa\frac{T_\kappa^\dagger T_\kappa}{W_\kappa},\qquad
\|t_{\mathbf q}(1-\Pi)\|^2=w_{\mathbf q}-\frac{w_{\mathbf q}^2}{W_{\kappa(\mathbf q)}}\equiv\varepsilon_{\mathbf q},
\end{equation}
where $\kappa(\mathbf q)$ is the class of $\mathbf q$. For $\mathbf q\ne0$, equation \eqref{eq:coulomb} gives $(e_{\mathbf q}|e_{\mathbf q'})=\delta_{\mathbf q\mathbf q'}\,\Omega L^2/(\pi q^2)$. With $\Omega=L^3$, and sums over the $\mathbf q$ with $w_{\mathbf q}>0$,
\begin{equation}
E_x=-\frac1{\pi L}\sum_{\mathbf q\ne0}\frac{w_{\mathbf q}}{q^2},\qquad
\tilde E_x-E_x=\frac1{\pi L}\sum_{\mathbf q\ne0}\frac{\varepsilon_{\mathbf q}}{q^2},\qquad
J=\frac1\Omega\sum_{\mathbf q}\varepsilon_{\mathbf q}.
\label{eq:model}
\end{equation}
With no points at all the residual is $J_0=\Omega^{-1}\sum_{\mathbf q}w_{\mathbf q}=N_e^2/(4\Omega)$.

\textbf{Student.} And how many points does the model need?

\textbf{Lecturer.} The sums \eqref{eq:model} give $E_x=$ −11.1~eV per atom and the following errors:

\begin{center}
\begin{tabular}{cccccc}
\hline
$m$ & $N_\mu$ & $c$ & $J/J_0$ (\%) & $\tilde E_x-E_x$ (eV per atom) & $(\tilde E_x-E_x)/|E_x|$ (\%)\\
\hline
5 & 125 & 1.30 & 35.2 & 2.22 & 20.1\\
6 & 191 & 1.99 & 16.2 & 0.681 & 6.15\\
7 & 263 & 2.74 & 5.25 & 0.167 & 1.51\\
8 & 302 & 3.15 & 1.60 & 0.0379 & 0.343\\
9 & 341 & 3.55 & 0 & 0 & 0\\
\hline
\end{tabular}
\end{center}

Direct evaluation takes 1653 Poisson solves. At $m=7$ the fit takes 263, fewer by a factor of 6.29, and its error of 0.167~eV per atom lies below the bound \eqref{eq:bound}, which is 2.17~eV per atom for $G_{\min}=2\pi/L$. At $m=9$ the integers from $-4$ to $4$ are distinct modulo $m$, so each class holds one $\mathbf q$ and every $\varepsilon_{\mathbf q}$ vanishes. Then 341 solves, fewer than the direct number by a factor of 4.85, reproduce the exchange energy of the model with no fitting error.